# Spanning Probability of a Percolation Strip Two Cells Wide

Consider a strip of insulator two cells wide and $n$ layers long, in which each cell is a conducting defect with probability $p$, independently of the others, and a sound cell with probability $q=1-p$. Two defects are in contact when their cells share a face, either along the strip or across it within one layer. Let $P_n$ be the probability that defects in contact join the electrode below layer 1 to the electrode above layer $n$. For $0<p<1$,

$$
P_n=C_+\lambda_+^{\,n}+C_-\lambda_-^{\,n},\qquad 
\lambda_\pm=\frac{p\,(1\pm s)}{2},\qquad s=\sqrt{1+4pq},
$$

$$
C_\pm=\frac{s\pm(1+2q)}{2s}.
$$

Since $|\lambda_-|<\lambda_+$ and $C_+>0$, each added layer of a long strip multiplies the spanning probability by

$$
\lambda_+=\frac{p\left(1+\sqrt{1+4p(1-p)}\right)}{2}.
$$

This factor is the limit of $P_{n+1}/P_n$ for large $n$. At finite $n$ the ratio differs from it by a correction found below.

The strip is built up layer by layer. Call a cell of layer $k$ wet if it is a defect joined to the lower electrode by a path that stays within layers 1 to $k$. A path that reaches layer $k+1$ must enter it a first time, and up to that moment it has stayed within layers 1 to $k$. It therefore enters from a wet cell of layer $k$ into the cell directly above. If the other cell of layer $k+1$ is also a defect, it touches the one just entered and becomes wet too. So either all defects of layer $k+1$ are wet, or none is. Paths that run backwards for a while are covered by this argument, because it concerns the first entry alone. The strip is spanned when layer $n$ holds a wet cell.

The width enters through the statement that two defects in one layer touch. In a wider strip one layer can hold separate groups of defects, and the number of wet cells no longer describes its state.

Let $u_k$ be the probability that layer $k$ has one wet cell, and $b_k$ the probability that it has two. Suppose first that one cell of layer $k$ is wet. The path continues only if the cell above it is a defect. The neighbour of that cell is then sound with probability $q$, which leaves one wet cell with total probability $pq$, or a defect with probability $p$, which gives two wet cells with total probability $p^2$. Suppose next that both cells of layer $k$ are wet. Then any defect in the next layer is wet: there is one defect with probability $2pq$, and there are two with probability $p^2$. Hence

$$
\begin{pmatrix}u_{k+1}\\ b_{k+1}\end{pmatrix}
=T\begin{pmatrix}u_k\\ b_k\end{pmatrix},\qquad
T=\begin{pmatrix}pq&2pq\\ p^2&p^2\end{pmatrix}.
$$

The columns of $T$ sum to less than one; the missing probability is that of the path ending. The lower electrode touches both cells of layer 1, so it acts as a layer with two wet cells: $u_0=0$, $b_0=1$. The spanning probability is $P_n=u_n+b_n$.

The trace of $T$ is $pq+p^2=p(q+p)=p$. Its determinant is $pq\cdot p^2-2pq\cdot p^2=-p^3q$. The eigenvalues therefore satisfy

$$
\lambda^2-p\lambda-p^3q=0,\qquad
\lambda_\pm=\frac{p\pm\sqrt{p^2+4p^3q}}{2}=\frac{p\,(1\pm s)}{2},
$$

where $p^2$ has been taken out of the root. Because $s>1$, $\lambda_+$ is positive and $\lambda_-$ negative.

A matrix satisfies its own characteristic equation, so $T^2=pT+p^3q\,I$, with $I$ the unit matrix. Applying both sides to the state of layer $n-1$ and adding the two components gives

$$
P_{n+1}=p\,P_n+p^3q\,P_{n-1}.
$$

The starting values are $P_0=1$ and $P_1=2pq+p^2=p(2q+p)=p(1+q)$. The general solution is a sum of powers of the two eigenvalues, and the starting values require

$$
C_++C_-=1,\qquad C_+\lambda_++C_-\lambda_-=p(1+q).
$$

Multiply the first equation by $\lambda_-$ and subtract it from the second. Since $\lambda_+-\lambda_-=ps$,

$$
C_+=\frac{p(1+q)-\lambda_-}{ps}
=\frac{1+q-\tfrac12(1-s)}{s}=\frac{s+1+2q}{2s},
$$

and $C_-=1-C_+=(s-1-2q)/(2s)$, as stated. $C_+$ is a quotient of positive quantities, so the leading term is present for every $p$ considered. $C_-$ is negative, because $s^2=1+4pq$ is smaller than $(1+2q)^2=1+4q+4q^2$.

The approach to the limiting factor follows from subtracting $\lambda_+P_n$ from $P_{n+1}$. The leading terms cancel, and

$$
\frac{P_{n+1}}{P_n}-\lambda_+=\frac{C_-(\lambda_--\lambda_+)\,\lambda_-^{\,n}}{P_n}.
$$

Both $C_-$ and $\lambda_--\lambda_+$ are negative, so their product is positive, and the sign of the right side is that of $\lambda_-^{\,n}$. The ratio lies above $\lambda_+$ for even $n$ and below it for odd $n$. Once the leading term dominates $P_n$, the size of the difference falls with each layer by the factor

$$
\frac{|\lambda_-|}{\lambda_+}=\frac{s-1}{s+1}.
$$

This grows with $s$, and $s$ is largest where $pq$ is largest, at $p=\tfrac12$. There $s=\sqrt2$ and the factor is 0.172. A few layers are thus enough for the decay to be nearly geometric at any $p$.

The strip has no percolation threshold below $p=1$. At $\lambda=1$ the characteristic polynomial equals $1-p-p^3q=q(1-p^3)$, which is positive for $p<1$. It also equals $(1-\lambda_+)(1-\lambda_-)$, and the second bracket is positive because $\lambda_-<0$. So $\lambda_+<1$, and the spanning probability decays over $\xi=-1/\ln\lambda_+$ layers, however dense the defects.

Two limits show which configurations set the factor. With $X=pq$, the expansion of the root gives $(1+s)/2=1+X-X^2+O(X^3)$. For few defects, $X=p-p^2$ and $X^2=p^2+O(p^3)$, so

$$
\lambda_+=p\left(1+p-2p^2+\dots\right)=p+p^2-2p^3+\dots
$$

The prefactor has the expansion $C_+=2(1-2p+\dots)$, because $s=1+2p+\dots$ makes its numerator $4$ and its denominator $2+4p$ to first order. For $np\ll1$ and $n\ge2$ the product is

$$
P_n=2p^n\left[1+(n-2)p+\dots\right].
$$

The term $2p^n$ counts the two straight columns. The correction counts paths that change column once and so need one more defect. The change can take place in any of the $n-2$ inner layers. In the first or last layer it would add nothing, since the path would then contain a complete straight column.

For few sound cells, $X=q-q^2$ and

$$
\lambda_+=(1-q)\left(1+q-2q^2+\dots\right)=1-3q^2+\dots
$$

One sound cell cannot cut the strip, because the other column goes around it. Two can, if they lie in the same layer or in different columns of adjacent layers. A long strip has one pair of the first kind and two of the second per layer, which gives the coefficient 3. The diagonal pairs cut the strip because defects that meet at a corner are taken not to conduct.

In the percolation picture of oxide breakdown, the layers are stacked through the thickness of the oxide, and the defects are traps created by electrical stress. Take an SiO$_2$ gate oxide on silicon with rough typical values: thickness 4 nm, cell edge $a=1$ nm, trap density $N=5\times10^{19}$ cm$^{-3}$ and device area $10^4$ nm$^2$. There are then $n=4$ layers. The mean number of traps in a cell is $Na^3=5\times10^{19}\times10^{-21}=0.05$. If traps are placed independently and a cell counts as a defect when it holds at least one, then

$$
p=1-e^{-Na^3}=1-e^{-0.05}=0.04877.
$$

With $q=0.95123$ this gives $s=1.0888$ and

$$
\lambda_+=\frac{0.04877\times2.0888}{2}=0.05094,\qquad \lambda_-=-0.00217,\qquad C_+=1.833.
$$

The recurrence starts from $P_1=0.04877\times1.95123=0.09516$ and yields $P_2=4.751\times10^{-3}$, $P_3=2.422\times10^{-4}$ and $P_4=1.234\times10^{-5}$. The successive ratios, beginning with $P_1/P_0$, are 0.09516, 0.04993, 0.05098 and 0.05094. The first is almost twice the limit, because a single layer is crossed if either of its cells is a defect. The later ones close in from alternate sides. The leading term alone, $1.833\times0.05094^4$, already gives $P_4$ to the digits shown. The decay length is $a/|\ln\lambda_+|=0.34$ nm, a third of a cell.

Each strip covers $2a^2=2$ nm$^2$, so the device holds $M=5000$ strips in parallel. Treat them as independent, and let the device fail when one strip is spanned. It survives with probability $(1-P_4)^M=e^{-H}$, where

$$
H=-M\ln(1-P_4)\approx5000\times1.234\times10^{-5}=0.062.
$$

The failure probability is $1-e^{-H}=0.060$.

The dependence of $H$ on trap density is close to a fourth power. Running the recurrence with $p$ as a symbol gives $P_4=2p^4(1+2p-3p^2+\tfrac12p^4)$, so that here $d\ln P_4/d\ln p=4.08$. The possibility of two traps in one cell reduces the response of $p$ to $N$:

$$
\frac{d\ln p}{d\ln N}=\frac{Na^3}{e^{Na^3}-1}=0.975.
$$

The product is 3.98. The number of layers thus sets the slope approximately, and the two small corrections nearly cancel. Solving $H=1$ numerically, which corresponds to 63% failure, gives $N=1.0\times10^{20}$ cm$^{-3}$. This is twice the starting density, as expected, since $2^4\times0.062\approx1$.

The trap density found for 63% failure depends on the assumed cell size and on the rule for contact. The rule for contact matters a great deal here, since real traps do not sit on a cubic grid and have no reason to conduct through faces alone. Within a single strip, admitting diagonal contacts means that a layer passes whenever it holds a defect. The factor per layer becomes $1-q^2=p(2-p)=0.0952$, and the four-layer probability rises 6.6 times. In a three-dimensional film the change is far larger. A simulation of one random film of $1000\times1000$ columns, with contacts through faces, edges and corners, gives 24 spanning clusters per device area at the same trap density. A count of shortest paths explains the scale: each step to the next layer can go to nine cells, so a device with $10^4$ columns has on average $10^4\times9^3p^4\approx41$ such paths. The clusters are fewer, so some of them must contain several paths. Setting this count equal to one gives $p\approx0.019$, or a trap density near $2\times10^{19}$ cm$^{-3}$, about a fifth of the strip's value.

Cutting the film into separate strips is a milder approximation. With face contacts alone, 40 simulated films of the same size gave 331 spanning clusters, or $0.083\pm0.005$ per device, where the uncertainty is one standard error. When such clusters are rare and nearly independent, this number plays the part of $H$, and it exceeds the strip value by a factor of 1.3. Sidesteps account for most of the excess. A path in the film can step to four neighbouring columns in each of the two inner layers, so the leading estimate is $10^4p^4(1+8p)=0.079$. In the strip there is one neighbouring column, and the corresponding bracket is $1+2p$.

The cell edge is a model parameter, and the result is very sensitive to it. With thickness, area and trap density held fixed, $a=4/3$ nm gives three layers and $H=8.6$, while $a=0.8$ nm gives five layers and $H\approx2\times10^{-4}$. A larger cell raises $H$ in two ways: fewer defects are needed, and each cell is more likely to hold one. Together these far outweigh the smaller number of strips.

Traps are also not spread evenly in general. As an illustration, let the two layers next to the electrodes have 1.5 times the mean density and the two inner layers half of it. Multiplying the four different matrices $T$ in order gives a spanning probability 0.54 times that of the uniform case. Most of this comes from the straight columns, whose probability is a product over layers: $1.5^2\times0.5^2=0.56$. The remainder arises because sidesteps take place in the inner layers, where traps are now scarcer.

Finally, the model treats a sound cell as a perfect insulator, although electrons can tunnel through it. If both cells of one chosen end layer counted as bridged, defects in the other three layers would suffice and the probability would rise by a factor $P_3/P_4=19.6$. The current would pay for this. Take a rough barrier of 3.1 eV, an effective mass of half the free-electron mass and a field of 5 MV/cm, which lowers the barrier by 0.5 eV across one cell. The WKB transmission $\exp(-2\int_0^a\kappa\,dz)$, with $\kappa$ the local decay constant of the wave function, is then $5\times10^{-6}$. This assumes that the sound cell carries only the mean field of the oxide. If the three defects below or above it conduct well, nearly the whole oxide voltage of 2 V falls across this one cell, and the transmission rises to about $3\times10^{-5}$. The local field would then be 20 MV/cm, above the usual breakdown field of SiO$_2$, so the cell might not stay sound for long. Both values take the electron to meet the full 3.1 eV on entering the cell. If the sound cell lies at the collecting electrode and the mean field acts throughout, an electron that has kept the energy of the emitting electrode meets only 1.6 eV there, and the transmission is about $2\times10^{-4}$. Whether such a path counts as breakdown depends on the current at which failure is declared.

These corrections leave the decay law of the strip intact as a statement about its own contact rule. They do limit what its numbers say about a device: $H$, or the expected number of spanning clusters that takes its place, shifts by orders of magnitude with the contact rule and the cell size.
